# The width of a first-order thermal-desorption peak: a numerical check

```python
"""
Width of a first-order thermal-desorption peak under linear heating.

Result under test:
  FWHM = (k Tp^2/E) * [C0 + C1/eps + O(1/eps^2)],  eps = E/(k Tp),
  C0 = W0(-1/(2e)) - W_-1(-1/(2e)), about 2.45,
and the peak position and width do not depend on initial coverage.

Symbols: E desorption energy (eV), nu prefactor (1/s), beta heating rate
(K/s), theta coverage (monolayers, ML), Tp peak temperature (K),
v = E/(k Tp) - E/(k T), W Lambert function.
The rate equation is integrated directly and compared with the formulas.
Model values are rough ones for molecular water on HfO2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import lambertw

KB = const.k / const.e                       # eV/K
E, NU, BETA = 0.90, 1.0e13, 1.0
T_GRID = np.linspace(200.0, 460.0, 5201)


def desorb(rate_constant, theta0=1.0, beta=BETA):
    """Integrate d(theta)/dt = -rate_constant(T, theta)*theta.

    ln(theta) is the integration variable; returns -d(theta)/dT and theta.
    """
    sol = solve_ivp(
        lambda T, y: -rate_constant(T, np.exp(y)) / beta,
        (T_GRID[0], T_GRID[-1]), [np.log(theta0)], method="DOP853",
        t_eval=T_GRID, rtol=1e-10, atol=1e-10, max_step=2.0)
    assert sol.success
    theta = np.exp(sol.y[0])
    return rate_constant(T_GRID, theta) * theta / beta, theta


def measure(rate):
    """Peak temperature and the two half-height temperatures of a curve."""
    curve = CubicSpline(T_GRID, rate)
    i = int(np.argmax(rate))
    slope = curve.derivative()
    Tp = brentq(slope, T_GRID[i - 1], T_GRID[i + 1])
    half = 0.5 * float(curve(Tp))
    low = brentq(lambda T: curve(T) - half, T_GRID[0], Tp)
    high = brentq(lambda T: curve(T) - half, Tp, T_GRID[-1])
    return Tp, low, high


def arrhenius(energy=E, nu=NU):
    return lambda T, theta: nu * np.exp(-energy / (KB * T))


def log_shape(v, eps):
    """Logarithm of rate/peak rate from the derived exact shape."""
    area = quad(lambda s: np.exp(s) / (1 - s / eps)**2, 0, v,
                epsabs=1e-13, epsrel=1e-12)[0]
    return v - area


def scaled_half_points(eps):
    """Half-height positions eps*(T-Tp)/Tp from the exact shape."""
    points = []
    for a, b in ((-4.0, 0.0), (0.0, 2.0)):
        v = brentq(lambda z: log_shape(z, eps) + np.log(2), a, b,
                   xtol=1e-13)
        points.append(v * eps / (eps - v))
    return points


def scaled_width(eps):
    low, high = scaled_half_points(eps)
    return high - low


def peak_eps(energy, nu, beta):
    return 2 * lambertw(0.5 * np.sqrt(nu * energy / (KB * beta))).real


# Limit constants
w_upper = lambertw(-0.5 / np.e, 0).real
w_lower = lambertw(-0.5 / np.e, -1).real
C0 = w_upper - w_lower
y_half = np.array([-w_upper, -w_lower])      # low side, high side
v_half = np.log(y_half)
v_first = -2 * (1 + (v_half - 1) * y_half) / (y_half - 1)
shift_first = v_half**2 + v_first
C1 = shift_first[1] - shift_first[0]

# The half points of the limiting shape, found without Lambert functions
limit_shape = lambda v: np.exp(1 + v - np.exp(v)) - 0.5
root_low = brentq(limit_shape, -4, 0)
root_high = brentq(limit_shape, 0, 2)
assert abs(root_high - root_low - C0) < 1e-10

# Limit, first correction and order of the remainder from the exact shape
F200, F400 = scaled_width(200.0), scaled_width(400.0)
C0_num = 2 * F400 - F200
C1_num = 2 * 400 * (F400 - C0) - 200 * (F200 - C0)
assert abs(C0_num - C0) < 3e-4               # neglected term is O(1/eps^2)
assert abs(C1_num - C1) < 5e-3
remainder_ratio = (F200 - C0 - C1 / 200) / (F400 - C0 - C1 / 400)
assert abs(remainder_ratio - 4) < 0.2

# The exact shape lies below the limiting shape on both sides
for eps_test in (10.0, 30.0):
    for v_test in (-3.0, -1.0, 0.5, 1.5):
        bound = 1 + v_test - np.exp(v_test)
        assert log_shape(v_test, eps_test) < bound

# Direct integration against peak condition and width formula
worst_peak = worst_width = 0.0
for nu_test, beta_test in ((1e12, 10.0), (1e13, 1.0), (1e15, 0.1)):
    rate_test, _ = desorb(arrhenius(E, nu_test), 0.7, beta_test)
    Tp_test, lo_test, hi_test = measure(rate_test)
    eps_test = peak_eps(E, nu_test, beta_test)
    Tp_formula = E / (KB * eps_test)
    width_formula = scaled_width(eps_test) * Tp_formula / eps_test
    worst_peak = max(worst_peak, abs(Tp_test - Tp_formula))
    worst_width = max(worst_width, abs(hi_test - lo_test - width_formula))
assert worst_peak < 1e-3 and worst_width < 1e-3

# Worked example
rate, theta = desorb(arrhenius())
Tp, T_low, T_high = measure(rate)
width = T_high - T_low
eps = peak_eps(E, NU, BETA)
unit = KB * Tp**2 / E
width_lead = C0 * unit
width_two = (C0 + C1 / eps) * unit
assert abs(width_two / width - 1) < 0.01
assert abs(width_two - width) < 0.2 * abs(width_lead - width)
theta_peak = float(CubicSpline(T_GRID, theta)(Tp))
theta_peak_formula = (1 + 2 / eps) / np.e
assert abs(theta_peak - theta_peak_formula) < 5 / eps**2
assert abs(CubicSpline(T_GRID, rate).integrate(200, 460) - 1) < 1e-6
s_example = np.array([T_low - Tp, T_high - Tp]) / unit
assert np.allclose(s_example, scaled_half_points(eps), atol=1e-4)

# Initial coverage: first order against second order
coverages = (0.05, 0.3, 1.0)
first = [measure(desorb(arrhenius(), c)[0]) for c in coverages]
first_Tp = [m[0] for m in first]
first_width = [m[2] - m[1] for m in first]
assert np.ptp(first_Tp) < 1e-3 and np.ptp(first_width) < 1e-3
recombine = lambda T, th: NU * th * np.exp(-E / (KB * T))
second = [measure(desorb(recombine, c)[0]) for c in coverages]
second_Tp = [m[0] for m in second]
second_width = [m[2] - m[1] for m in second]
assert second_Tp[0] - second_Tp[-1] > 10
assert second_width[0] - second_width[-1] > 2

# Energy and prefactor recovered from peak position and width
eps_lead = C0 * Tp / width
q = width / Tp
eps_two = (C0 + np.sqrt(C0**2 + 4 * q * C1)) / (2 * q)
E_lead, E_two = KB * Tp * eps_lead, KB * Tp * eps_two
nu_lead = BETA * eps_lead / Tp * np.exp(eps_lead)
nu_two = BETA * eps_two / Tp * np.exp(eps_two)
assert abs(E_two - E) < 0.2 * abs(E_lead - E)
assert abs(np.log(nu_two / NU)) < 0.2 * abs(np.log(nu_lead / NU))

# Neglected effects, each with an assumed strength
SIGMA, REPULSION, T_SPAN = 0.03, 0.05, 5.0   # eV, eV/ML, K
AREA, PUMP, VOLUME = 1e-4, 0.2, 0.05         # m^2, m^3/s, m^3
WALL_LAG, T_GAS, STICK = 5.0, 300.0, 1.0     # s, K, sticking probability


def width_of(curve):
    _, low, high = measure(curve)
    return high - low


offsets = np.linspace(-4, 4, 41)
weights = np.exp(-offsets**2 / 2)
weights /= weights.sum()
spread_rate = sum(w * desorb(arrhenius(E + SIGMA * z))[0]
                  for w, z in zip(weights, offsets))
width_spread = width_of(spread_rate)

repel = lambda T, th: NU * np.exp(-(E - REPULSION * th) / (KB * T))
repel_results = [measure(desorb(repel, c)[0]) for c in coverages]
repel_width = [m[2] - m[1] for m in repel_results]
assert np.ptp(repel_width) > 0.5             # coverage independence is lost

warm_prefactor = lambda T, th: NU * (T / Tp) * np.exp(-E / (KB * T))
width_prefactor = width_of(desorb(warm_prefactor)[0])

mass_water = 18.015 * const.atomic_mass
speed = np.sqrt(8 * const.k * T_GAS / (np.pi * mass_water))
return_ratio = STICK * speed * AREA / (4 * PUMP)
readsorb = lambda T, th: (NU * np.exp(-E / (KB * T))
                          / (1 + return_ratio * (1 - th)))
width_readsorb = width_of(desorb(readsorb)[0])

rate_curve = CubicSpline(T_GRID, rate)


def shifted(delta):
    return rate_curve(np.clip(T_GRID + delta, T_GRID[0], T_GRID[-1]))


def lagged(seconds):
    """Signal of a chamber with exponential response time."""
    nodes, node_weights = np.polynomial.laguerre.laggauss(24)
    return sum(w * shifted(-BETA * seconds * s)
               for s, w in zip(nodes, node_weights))


pump_time = VOLUME / PUMP
width_pump = width_of(lagged(pump_time))
width_wall = width_of(lagged(WALL_LAG))
gl_nodes, gl_weights = np.polynomial.legendre.leggauss(8)
uneven = sum(0.5 * w * shifted(0.5 * T_SPAN * z)
             for z, w in zip(gl_nodes, gl_weights))
width_uneven = width_of(uneven)


def row(values, digits=2):
    return ", ".join(f"{x:.{digits}f}" for x in values)


def change(new):
    return f"{new:.2f} K ({100 * (new / width - 1):+.1f} %)"


print(f"Limit constant C0: {C0:.5f}; from exact shape: {C0_num:.5f}")
print(f"Correction C1: {C1:.4f}; from exact shape: {C1_num:.4f}")
print(f"Relative correction C1/C0: {C1 / C0:.3f}")
print(f"Lambert values W0, W-1: {w_upper:.5f}, {w_lower:.5f}")
print(f"Limiting half points v (low, high): {row(v_half, 4)}")
print(f"First shifts v1 (low, high): {row(v_first, 4)}")
print(f"Remainder ratio, eps 200 to 400: {remainder_ratio:.3f}")
for e_value in (10.0, 20.0, 30.0, 40.0, 80.0):
    print(f"eps {e_value:.0f}: exact width coefficient "
          f"{scaled_width(e_value):.4f}, two-term {C0 + C1/e_value:.4f}")
print(f"Largest formula error, Tp: {worst_peak:.1e} K")
print(f"Largest formula error, width: {worst_width:.1e} K")
print(f"Inputs: E {E:.2f} eV, nu {NU:.1e} 1/s, beta {BETA:.1f} K/s")
print(f"Boltzmann constant: {KB:.6e} eV/K")
print(f"eps = E/(k Tp): {eps:.3f}")
print(f"Peak temperature: {Tp:.2f} K")
print(f"Half-height temperatures: {T_low:.2f}, {T_high:.2f} K")
print(f"Temperature unit k Tp^2/E: {unit:.3f} K")
print(f"Width, integrated rate equation: {width:.2f} K")
print(f"Width, leading formula: {change(width_lead)}")
print(f"Width, two-term formula: {change(width_two)}")
print(f"Peak coverage fraction: {theta_peak:.4f}; "
      f"formula {theta_peak_formula:.4f}")
print(f"Initial coverages compared: {row(coverages)} ML")
print(f"First order, Tp: {row(first_Tp)} K")
print(f"First order, widths: {row(first_width)} K")
print(f"Second order, Tp: {row(second_Tp)} K")
print(f"Second order, widths: {row(second_width)} K")
print(f"E from width, leading: {E_lead:.4f} eV; two-term: {E_two:.4f} eV")
print(f"nu from width, leading: {nu_lead:.2e} 1/s; "
      f"two-term: {nu_two:.2e} 1/s")
print(f"Site-energy sigma {SIGMA:.2f} eV: width {change(width_spread)}")
print(f"Repulsion {REPULSION:.2f} eV/ML: widths {row(repel_width)} K")
print(f"Repulsion, Tp: {row([m[0] for m in repel_results])} K")
print(f"Prefactor proportional to T: width {change(width_prefactor)}")
print(f"Sample area {AREA * 1e4:.1f} cm^2, pump {PUMP * 1e3:.0f} L/s, "
      f"volume {VOLUME * 1e3:.0f} L")
print(f"Gas {T_GAS:.0f} K, sticking {STICK:.1f}, "
      f"return ratio {return_ratio:.4f}")
print(f"Readsorption: width {change(width_readsorb)}")
print(f"Pump lag {pump_time:.2f} s: width {change(width_pump)}")
print(f"Wall lag {WALL_LAG:.1f} s: width {change(width_wall)}")
print(f"Sample spread {T_SPAN:.1f} K: width {change(width_uneven)}")
print("ALL CHECKS PASSED")
```

Printed output:

```
Limit constant C0: 2.44639; from exact shape: 2.44628
Correction C1: -3.4263; from exact shape: -3.4260
Relative correction C1/C0: -1.401
Lambert values W0, W-1: -0.23196, -2.67835
Limiting half points v (low, high): -1.4612, 0.9852
First shifts v1 (low, high): 1.1174, -1.1444
Remainder ratio, eps 200 to 400: 3.972
eps 10: exact width coefficient 2.1713, two-term 2.1038
eps 20: exact width coefficient 2.2940, two-term 2.2751
eps 30: exact width coefficient 2.3410, two-term 2.3322
eps 40: exact width coefficient 2.3658, two-term 2.3607
eps 80: exact width coefficient 2.4049, two-term 2.4036
Largest formula error, Tp: 2.4e-08 K
Largest formula error, width: 3.3e-10 K
Inputs: E 0.90 eV, nu 1.0e+13 1/s, beta 1.0 K/s
Boltzmann constant: 8.617333e-05 eV/K
eps = E/(k Tp): 32.241
Peak temperature: 323.94 K
Half-height temperatures: 310.19, 333.78 K
Temperature unit k Tp^2/E: 10.047 K
Width, integrated rate equation: 23.59 K
Width, leading formula: 24.58 K (+4.2 %)
Width, two-term formula: 23.51 K (-0.3 %)
Peak coverage fraction: 0.3894; formula 0.3907
Initial coverages compared: 0.05, 0.30, 1.00 ML
First order, Tp: 323.94, 323.94, 323.94 K
First order, widths: 23.59, 23.59, 23.59 K
Second order, Tp: 354.23, 335.15, 323.42 K
Second order, widths: 39.78, 35.72, 33.33 K
E from width, leading: 0.9378 eV; two-term: 0.8969 eV
nu from width, leading: 4.04e+13 1/s; two-term: 8.93e+12 1/s
Site-energy sigma 0.03 eV: width 34.87 K (+47.8 %)
Repulsion 0.05 eV/ML: widths 24.19, 27.30, 36.73 K
Repulsion, Tp: 323.27, 319.88, 310.10 K
Prefactor proportional to T: width 22.96 K (-2.7 %)
Sample area 1.0 cm^2, pump 200 L/s, volume 50 L
Gas 300 K, sticking 1.0, return ratio 0.0742
Readsorption: width 24.13 K (+2.3 %)
Pump lag 0.25 s: width 23.60 K (+0.0 %)
Wall lag 5.0 s: width 25.18 K (+6.8 %)
Sample spread 5.0 K: width 23.85 K (+1.1 %)
ALL CHECKS PASSED
```
